# Why GW Deepens Filled d Levels but Often Too Little: verification in Python

```python
"""Filled localized d level: LDA, exact removal energy and GW.
Result under test: the level lies S - R below its LDA eigenvalue, where
S = shift from exact exchange replacing LDA exchange-correlation,
R = relaxation energy. In the model S = v/2, R = g^2/w, S-R = U/2.
One-shot GW gives less than S-R since G keeps its pole at the LDA level.
v, U: bare and screened interaction; g, w: oscillator coupling, frequency.
The same pieces are then computed for the 3d shell of the free Zn2+ ion.
All energies are in hartree unless a printed label says eV."""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, dft, scf, cc, ao2mo, symm

EV = physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="Ha"):
    print(f"{label}: {value:.4f} {unit}")


# ---------- localized-level model ----------
v, w, g, e0, N = 0.6, 0.8, 0.4, -6.2, 10


def shell_energy(n):
    return e0 * n + v * n * (n - 1) / 2


def mean_field_energy(n):
    res = minimize_scalar(lambda x: w * x**2 + 2 * g * x * (n - N))
    return shell_energy(n) + res.fun


h = 0.01
eps_model = (mean_field_energy(N + h) - mean_field_energy(N - h)) / (2 * h)
nb = 60
ladder = np.diag(np.sqrt(np.arange(1, nb)), 1)
H_hole = w * np.diag(np.arange(nb)) - g * (ladder + ladder.T)
bind_exact = (shell_energy(N - 1) + np.linalg.eigvalsh(H_hole)[0]
              - shell_energy(N))
S, R = v / 2, g**2 / w
U = v - 2 * R
# screened interaction from the curvature of the relaxed energy
U_curv = (mean_field_energy(N + 1) + mean_field_energy(N - 1)
          - 2 * mean_field_energy(N))
assert abs(U_curv - U) < 1e-7
assert abs(eps_model - (e0 + v * (N - 0.5))) < 1e-7
assert abs(bind_exact + eps_model - U / 2) < 1e-7

# model self-energy from the frequency integral of G times W
xi = 0.37


def gw_integrand(nu):
    W_c = -2 * w * g**2 / (w**2 + nu**2)
    return -W_c / (1j * (xi + nu) - eps_model) / (2 * np.pi)


re = quad(lambda x: gw_integrand(x).real, -np.inf, np.inf, limit=300)[0]
im = quad(lambda x: gw_integrand(x).imag, -np.inf, np.inf, limit=300)[0]
assert abs(re + 1j * im - g**2 / (1j * xi - eps_model + w)) < 1e-6


def full_shift(S_, R_, w_):
    """GW shift from the matrix whose resolvent has the GW self-energy."""
    c = np.sqrt(R_ * w_)
    return -np.linalg.eigvalsh([[-S_, c], [c, -w_]])[-1]


Z_model = 1 / (1 + R / w)
shift_full = full_shift(S, R, w)
root = brentq(lambda d: d - S + R * w / (w - d), -1.0, w - 1e-9)
assert abs(root - shift_full) < 1e-9
rng = np.random.default_rng(1)
for _ in range(500):
    w_, s_ = rng.uniform(0.2, 2.0, 2)
    r_ = s_ * rng.uniform(0.05, 0.95)
    linear = (s_ - r_) / (1 + r_ / w_)
    assert full_shift(s_, r_, w_) < linear < s_ - r_
# pole of G moved to the quasiparticle energy, by iteration
E = eps_model
for _ in range(200):
    pole = E
    E = brentq(lambda x: x - (eps_model - S) - g**2 / (x - pole + w),
               pole - w + 1e-9, pole + 5)
assert abs(-E - bind_exact) < 1e-7

print("MODEL")
for lab, val in (("bare interaction v", v), ("oscillator frequency", w),
                 ("coupling g", g), ("bare level e0", e0),
                 ("LDA level", eps_model), ("exchange shift S", S),
                 ("relaxation R", R), ("screened interaction U", U_curv),
                 ("exact binding", bind_exact),
                 ("exact shift S-R", bind_exact + eps_model),
                 ("linearized GW shift", Z_model * (S - R)),
                 ("full one-shot GW shift", shift_full),
                 ("binding, pole of G updated", -E)):
    show(lab, val)
show("renormalization factor Z", Z_model, "(no unit)")

# ---------- Zn2+ ion: LDA ----------
common = dict(atom="Zn 0 0 0", basis="def2-tzvp", symmetry="D2h", verbose=0)
mol = gto.M(charge=2, spin=0, **common)
mol_hole = gto.M(charge=3, spin=1, **common)
mol.incore_anyway = mol_hole.incore_anyway = True  # integrals in memory
filled = {"Ag": 5, "B1g": 1, "B2g": 1, "B3g": 1,
          "B1u": 2, "B2u": 2, "B3u": 2}
closed_occ = {k: 2 * n for k, n in filled.items()}
hole_occ = {k: (n, n) for k, n in filled.items()}
hole_occ["B1g"] = (1, 0)


def run_closed(mf):
    mf.irrep_nelec = closed_occ
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    C = np.asarray(mf.mo_coeff)
    names = symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, C)
    found = [i for i in range(len(names))
             if names[i] == "B1g" and mf.mo_occ[i] > 0]
    assert len(found) == 1
    return C, found[0]


def run_hole(mf, C, phi, n_occ):
    """Remove one 3d electron: frozen orbitals, then relaxed orbitals."""
    dm = C[:, :n_occ] @ C[:, :n_occ].T
    dm_hole = np.array([dm, dm - np.outer(C[:, phi], C[:, phi])])
    mf.irrep_nelec = hole_occ
    mf.conv_tol = 1e-9
    frozen = mf.energy_tot(dm=dm_hole)
    mf.kernel(dm0=dm_hole)
    assert mf.converged
    return frozen, mf.e_tot


lda = dft.RKS(mol, xc="lda,vwn")
C, phi = run_closed(lda)
eps = np.asarray(lda.mo_energy).copy()
n_occ, n_orb = mol.nelectron // 2, len(eps)
n_vir = n_orb - n_occ
assert np.all(lda.mo_occ[:n_occ] == 2)
d_set = np.where(abs(eps[:n_occ] - eps[phi]) < 1e-3)[0]
assert len(d_set) == 5
lda_hole = dft.UKS(mol_hole, xc="lda,vwn")
e_frozen, e_relaxed = run_hole(lda_hole, C, phi, n_occ)
lda_frozen, lda_relaxed = e_frozen - lda.e_tot, e_relaxed - lda.e_tot
assert -eps[phi] < lda_relaxed < lda_frozen

# ---------- Zn2+ ion: GW ----------
dm = lda.make_rdm1()
J, K = lda.get_jk(mol, dm)
vxc = np.asarray(lda.get_veff(mol, dm)) - J
orb = C[:, phi]
S_ion = orb @ (vxc + 0.5 * K) @ orb
eps_x = eps[phi] - S_ion
eri_ao = mol.intor("int2e", aosym="s8")
eri = ao2mo.restore(1, ao2mo.incore.full(eri_ao, C), n_orb)
pairs = n_occ * n_vir
K_pair = eri[:n_occ, n_occ:, :n_occ, n_occ:].reshape(pairs, pairs)
b_phi = eri[phi][:, :n_occ, n_occ:].reshape(n_orb, pairs)
both_spins = np.full(n_occ, 2.0)
own_removed = both_spins.copy()
own_removed[phi] = 1.0


def rpa(levels, spins):
    """Excitation energies and squared couplings to phi; spins counts the
    electrons of each occupied orbital that take part in screening."""
    gap = (levels[None, n_occ:] - levels[:n_occ, None]).ravel()
    scale = np.sqrt(np.repeat(spins, n_vir) * gap)
    M = np.diag(gap**2) + 2 * scale[:, None] * K_pair * scale
    val, vec = np.linalg.eigh(M)
    omega = np.sqrt(val)
    return omega, ((b_phi * scale) @ vec / np.sqrt(omega))**2


def sigma_parts(E, levels, omega, c2):
    hole = c2[:n_occ] / (E - levels[:n_occ, None] + omega)
    pair = c2[n_occ:] / (E - levels[n_occ:, None] - omega)
    return hole.sum(), pair.sum()


omega, c2 = rpa(eps, both_spins)
# same self-energy at midgap from W by linear solves and quadrature
mid = 0.5 * (eps[n_occ - 1] + eps[n_occ])
gap0 = (eps[None, n_occ:] - eps[:n_occ, None]).ravel()
x, weight = np.polynomial.legendre.leggauss(80)
total = 0.0
for xk, wk in zip(x, weight):
    nu = 0.5 * (1 + xk) / (1 - xk)
    jac = 1.0 / (1 - xk)**2
    A = K_pair + np.diag((gap0**2 + nu**2) / (4 * gap0))
    W_c = -np.sum(b_phi.T * np.linalg.solve(A, b_phi.T), axis=0)
    green = (mid - eps) / ((mid - eps)**2 + nu**2)
    total -= wk * jac * (W_c @ green) / np.pi
assert abs(total - sum(sigma_parts(mid, eps, omega, c2))) < 2e-5


def pole_weight(E):
    step = 1e-4
    slope = (sum(sigma_parts(E + step, eps, omega, c2))
             - sum(sigma_parts(E - step, eps, omega, c2))) / (2 * step)
    return 1 / (1 - slope)


hole_part, pair_part = sigma_parts(eps[phi], eps, omega, c2)
sig0 = hole_part + pair_part
Z_ion = pole_weight(eps[phi])
assert S_ion > sig0 > 0 and 0 < Z_ion < 1
poles = (eps[:n_occ, None] - omega)[c2[:n_occ] > 1e-8]
near_pole = poles[poles < eps[phi]].max()
E_gw = brentq(lambda e: e - eps_x - sum(sigma_parts(e, eps, omega, c2)),
              near_pole + 1e-10, eps[phi])


def updated_level(update_w, spins):
    """Put the five 3d levels in G (and optionally in W) at the result."""
    E, om, cc2 = E_gw, omega, c2
    for _ in range(18):
        levels = eps.copy()
        levels[d_set] = E
        if update_w:
            om, cc2 = rpa(levels, spins)
        new = eps_x + sum(sigma_parts(E, levels, om, cc2))
        change, E = abs(new - E), new
    assert change < 1e-6
    return E, np.sum(cc2[phi] / om)


E_pole, relax_lda_w = updated_level(False, both_spins)
E_gap, relax_gap_w = updated_level(True, both_spins)
E_self, relax_self_w = updated_level(True, own_removed)
om_own, c2_own = rpa(eps, own_removed)
relax_own_only = np.sum(c2_own[phi] / om_own)
assert E_pole < E_gw < eps[phi]
assert relax_gap_w < relax_lda_w and relax_own_only < relax_lda_w

# ---------- Zn2+ ion: wave-function reference in the same basis ----------
hf = scf.RHF(mol)
C_hf, phi_hf = run_closed(hf)
koopmans = -hf.mo_energy[phi_hf]
hf_hole = scf.UHF(mol_hole)
f_hf, r_hf = run_hole(hf_hole, C_hf, phi_hf, n_occ)
assert abs(f_hf - hf.e_tot - koopmans) < 1e-6
hf_relaxed = r_hf - hf.e_tot
cc_closed = cc.CCSD(hf, frozen=5)
cc_hole = cc.UCCSD(hf_hole, frozen=5)
for solver in (cc_closed, cc_hole):
    solver.incore_complete = True  # no scratch files
    solver.conv_tol = 1e-6
    solver.kernel()
    assert solver.converged
ccsd = cc_hole.e_tot - cc_closed.e_tot

print("ZN2+ ION, 3d LEVEL")
print("number of basis functions:", n_orb)
for lab, val in (("LDA level", eps[phi]),
                 ("LDA removal, frozen orbitals", lda_frozen),
                 ("LDA removal, relaxed orbitals", lda_relaxed),
                 ("LDA relaxation energy", lda_frozen - lda_relaxed),
                 ("exchange shift S", S_ion),
                 ("correlation self-energy at LDA level", sig0),
                 ("  part from occupied states (mainly relaxation)", hole_part),
                 ("  part from empty states (mainly pair loss)", pair_part),
                 ("linearized GW shift", Z_ion * (S_ion - sig0)),
                 ("full one-shot GW shift", eps[phi] - E_gw),
                 ("distance LDA level to nearest GW pole",
                  eps[phi] - near_pole),
                 ("static (v-W)/2, LDA W", relax_lda_w),
                 ("static (v-W)/2, 3d lowered in W", relax_gap_w),
                 ("static (v-W)/2, LDA W, no self-screening",
                  relax_own_only),
                 ("static (v-W)/2, both changes", relax_self_w),
                 ("HF relaxation energy", koopmans - hf_relaxed)):
    show(lab, val)
show("renormalization factor Z at LDA level", Z_ion, "(no unit)")
show("weight of the one-shot GW solution", pole_weight(E_gw), "(no unit)")
print("BINDING ENERGIES OF ZN2+ 3d")
for lab, val in (("LDA eigenvalue", -eps[phi]),
                 ("exchange only, LDA orbitals", -eps_x),
                 ("one-shot GW", -E_gw),
                 ("GW, 3d poles moved in G", -E_pole),
                 ("GW, 3d moved in G and W", -E_gap),
                 ("same, no self-screening", -E_self),
                 ("HF eigenvalue", koopmans),
                 ("HF energy difference", hf_relaxed),
                 ("CCSD energy difference", ccsd),
                 ("CCSD minus one-shot GW", ccsd + E_gw)):
    print(f"{lab}: {val:.4f} Ha = {val * EV:.2f} eV")
print("OK")
```

Output:

```
MODEL
bare interaction v: 0.6000 Ha
oscillator frequency: 0.8000 Ha
coupling g: 0.4000 Ha
bare level e0: -6.2000 Ha
LDA level: -0.5000 Ha
exchange shift S: 0.3000 Ha
relaxation R: 0.2000 Ha
screened interaction U: 0.2000 Ha
exact binding: 0.6000 Ha
exact shift S-R: 0.1000 Ha
linearized GW shift: 0.0800 Ha
full one-shot GW shift: 0.0783 Ha
binding, pole of G updated: 0.6000 Ha
renormalization factor Z: 0.8000 (no unit)
ZN2+ ION, 3d LEVEL
number of basis functions: 48
LDA level: -1.1563 Ha
LDA removal, frozen orbitals: 1.6775 Ha
LDA removal, relaxed orbitals: 1.5096 Ha
LDA relaxation energy: 0.1679 Ha
exchange shift S: 0.4403 Ha
correlation self-energy at LDA level: 0.1419 Ha
  part from occupied states (mainly relaxation): 0.2259 Ha
  part from empty states (mainly pair loss): -0.0840 Ha
linearized GW shift: 0.2723 Ha
full one-shot GW shift: 0.2681 Ha
distance LDA level to nearest GW pole: 0.3411 Ha
static (v-W)/2, LDA W: 0.1844 Ha
static (v-W)/2, 3d lowered in W: 0.1704 Ha
static (v-W)/2, LDA W, no self-screening: 0.1750 Ha
static (v-W)/2, both changes: 0.1612 Ha
HF relaxation energy: 0.1613 Ha
renormalization factor Z at LDA level: 0.9125 (no unit)
weight of the one-shot GW solution: 0.8804 (no unit)
BINDING ENERGIES OF ZN2+ 3d
LDA eigenvalue: 1.1563 Ha = 31.47 eV
exchange only, LDA orbitals: 1.5966 Ha = 43.45 eV
one-shot GW: 1.4245 Ha = 38.76 eV
GW, 3d poles moved in G: 1.4507 Ha = 39.48 eV
GW, 3d moved in G and W: 1.4644 Ha = 39.85 eV
same, no self-screening: 1.4691 Ha = 39.98 eV
HF eigenvalue: 1.5349 Ha = 41.77 eV
HF energy difference: 1.3737 Ha = 37.38 eV
CCSD energy difference: 1.4518 Ha = 39.51 eV
CCSD minus one-shot GW: 0.0274 Ha = 0.74 eV
OK
```
